Dear Clara,

The decay constant of an electron in your oxide barrier is largest at the branch point of the two-band dispersion, and for unequal masses this point is not at midgap. Below, a wrong calculation puts it there, and the repair follows.

## Model and conventions

Energies $E$ are counted from the conduction-band edge, so the valence-band edge lies at $-E_g$. The wave number $k$ points along the film normal, and the transverse wave vector is zero. The coupling $P>0$ has the dimension energy times length. Both masses $m_c$ and $m_v$ are positive, so $m_v$ is the hole mass. The Hamiltonian is

$$H=\begin{pmatrix} a k^2 & Pk\\ Pk & -E_g+a k^2\end{pmatrix},$$

where one and the same coefficient $a$ on both diagonal elements is a premise of the model. Its eigenvalues are

$$E_\pm(k)=-\frac{E_g}{2}+a k^2\pm\sqrt{\frac{E_g^2}{4}+P^2k^2}. \tag{1}$$

To second order in $k$ the bands are

$$E_+\simeq\Big(\frac{P^2}{E_g}+a\Big)k^2,\qquad E_-\simeq -E_g-\Big(\frac{P^2}{E_g}-a\Big)k^2 .$$

The two brackets equal $\hbar^2/2m_c$ and $\hbar^2/2m_v$. Their sum and difference give

$$P^2=\frac{\hbar^2E_g}{4}\Big(\frac1{m_c}+\frac1{m_v}\Big),\qquad a=\frac{\hbar^2}{4}\Big(\frac1{m_c}-\frac1{m_v}\Big). \tag{2}$$

Two abbreviations shorten what follows:

$$\bar m=\frac{2m_cm_v}{m_c+m_v},\qquad t=\frac{m_v-m_c}{m_v+m_c}.$$

With them, $P^2=\hbar^2E_g/2\bar m$ and $a=tP^2/E_g$.

For the numbers I use a model gate oxide in the place of your SiO₂ film. Its gap of 9 eV and its masses $m_c=$ 0.4 $m_e$ and $m_v=$ 1.6 $m_e$ are assumed, with $m_e$ the free-electron mass. The film is 2 nm thick, the barrier is flat, and the electron sits 3 eV below the conduction-band edge.

## Wrong attempt

**This attempt is wrong, and so is the decay constant it delivers.**

**W1.** The square root in (1) vanishes at $k=\pm i\kappa_b$ with $\kappa_b=E_g/2P$.

**W2.** The term $ak^2$ moves both bands by the same amount, so it can be dropped inside the gap.

**W3.** What remains of (1) is $(E+E_g/2)^2=E_g^2/4+P^2k^2$. At $k=\pm i\kappa_b$ this gives $E=-E_g/2$, so the branch point is at midgap.

**W4.** With $k=i\kappa$, the same equation gives the decay constant

$$\kappa_w^2(E)=-\frac{E(E+E_g)}{P^2}=\frac{2\bar m}{\hbar^2}\,(-E)\Big(1+\frac{E}{E_g}\Big). \tag{3}$$

For the model oxide, this places the branch point 4.50 eV below the conduction-band edge and gives $\kappa_w=$ 5.80 nm⁻¹ at the electron's energy. Both values are wrong.

## The symptom

Near a band edge, the decay constant must reproduce the mass of that band. Continuing the parabolic bands to $k=i\kappa$ requires

$$\kappa^2\to\frac{2m_c}{\hbar^2}(-E)\quad (E\to0),\qquad \kappa^2\to\frac{2m_v}{\hbar^2}(E+E_g)\quad (E\to-E_g).$$

Formula (3) fails this test. It is unchanged when $E$ is replaced by $-E_g-E$, so it has the same slope, up to sign, at both edges. The mass read from that slope is $\bar m$ at either edge.

In the model oxide, (3) returns 0.640 $m_e$ twice, although 0.4 $m_e$ and 1.6 $m_e$ went in. A decay constant symmetric about midgap cannot carry two different edge masses.

## The faulty line

The faulty line is W2. Its first half is true: $ak^2$ cancels from the separation

$$E_+-E_-=2\sqrt{\frac{E_g^2}{4}+P^2k^2}.$$

The wave number $\kappa_b$ at which the bands meet is therefore correct in W1.

The energy at which they meet is a different matter. It is the mean of the two bands,

$$\frac{E_++E_-}{2}=-\frac{E_g}{2}+ak^2,$$

and this mean contains $ak^2$ in full. At the branch point $k^2=-\kappa_b^2$, so the dropped term equals $-a\kappa_b^2$. It vanishes only for $a=0$, which by (2) means $m_c=m_v$.

## The mended derivation

**Branch point.** Factorising the square root gives

$$\sqrt{\frac{E_g^2}{4}+P^2k^2}=P\sqrt{(k-i\kappa_b)(k+i\kappa_b)} .$$

Each factor has a simple zero, so both points are square-root branch points, and one turn around either of them exchanges $E_+$ and $E_-$. The polynomial $ak^2$ adds no singularity. The position in the complex $k$ plane and the energy are

$$\kappa_b=\frac{E_g}{2P}=\frac{1}{\hbar}\sqrt{\frac{\bar mE_g}{2}},\qquad E_b=-\frac{E_g}{2}-a\kappa_b^2=-\frac{E_g}{2}-\frac{E_g}{4}\,\frac{m_v-m_c}{m_v+m_c}. \tag{4}$$

The last step uses $a\kappa_b^2=(tP^2/E_g)(E_g^2/4P^2)=tE_g/4$. The branch point thus moves from midgap towards the edge of the heavier band. Since $|t|<1$, it moves by less than a quarter of the gap and stays inside the gap.

**Convergence radius.** The binomial series of the root is

$$\sqrt{\frac{E_g^2}{4}+P^2k^2}=\frac{E_g}{2}\sum_{n=0}^{\infty}\binom{1/2}{n}\Big(\frac{k}{\kappa_b}\Big)^{2n}.$$

The ratio of successive binomial coefficients is $(1/2-n)/(n+1)$, which tends to $-1$. The absolute ratio of successive terms therefore tends to $|k/\kappa_b|^2$. The power series of $E_\pm(k)$ converges for $|k|<\kappa_b$ and diverges for $|k|>\kappa_b$. This includes real $k$ beyond $\kappa_b$, where $E_\pm(k)$ itself is smooth. The radius depends on the masses through $\bar m$.

**Decay constant in the gap.** Put $k=i\kappa$ in (1), isolate the root and square:

$$\Big(E+\frac{E_g}{2}+a\kappa^2\Big)^2=\frac{E_g^2}{4}-P^2\kappa^2. \tag{5}$$

Expanding gives a quadratic equation for $\kappa^2$,

$$a^2\kappa^4+\beta\kappa^2+E(E+E_g)=0,\qquad \beta=P^2+a(2E+E_g).$$

For $-E_g<E<0$ the constant term is negative. If $a\neq0$, the product of the two roots is then negative, and exactly one root $\kappa^2$ is positive. The negative root belongs to a real $k$; the tunnelling state is taken to be the evanescent one, with

$$\kappa^2(E)=\frac{-2E(E+E_g)}{\beta+\sqrt{\beta^2-4a^2E(E+E_g)}}. \tag{6}$$

Three checks follow.

- **Edge masses.** At $E=0$ one has $\beta=P^2+aE_g=\hbar^2E_g/2m_c$, so (6) starts as $2m_c(-E)/\hbar^2$. At $E=-E_g$ one has $\beta=P^2-aE_g=\hbar^2E_g/2m_v$, so (6) starts as $2m_v(E+E_g)/\hbar^2$. The symptom is gone.
- **Maximum.** The left side of (5) is a square, so $\kappa^2\le E_g^2/4P^2=\kappa_b^2$. Equality requires the square to vanish, which happens at $E=E_b$. The decay constant therefore peaks at the branch point.
- **Equal masses.** For $m_c=m_v=m^*$ one has $a=0$ and $\bar m=m^*$. Then (6) becomes the Franz form
$$\frac{\hbar^2\kappa^2}{2m^*}=-E\Big(1+\frac{E}{E_g}\Big),$$
and the branch point lies at midgap with $\kappa_b=\sqrt{m^*E_g/2}/\hbar$.

## Size of the error in the oxide barrier

In the model oxide, the branch point lies 5.85 eV below the conduction-band edge. The wrong attempt misplaced it by 1.35 eV. The peak decay constant, $\kappa_b=$ 6.15 nm⁻¹, is the same in both calculations, but it belongs to different energies.

At 3 eV below the edge, the correct decay constant is $\kappa=$ 5.16 nm⁻¹. The wrong value is too large by 12 per cent. With the exponential factor $T=e^{-2\kappa d}$ for a film of thickness $d$, the two calculations differ by

$$\frac{T_w}{T}=e^{-2(\kappa_w-\kappa)d}.$$

The wrong attempt thus makes this factor too small by a factor of 13. The logarithm of the error is proportional to $d$, so doubling the thickness squares that factor.

The table compares four energies in the same film.

| Depth below conduction edge (eV) | Wrong $\kappa_w$ (nm⁻¹) | Correct $\kappa$ (nm⁻¹) | $T_w/T$ |
|---|---|---|---|
| 1 | 3.86 | 3.17 | 0.0610 |
| 3 | 5.80 | 5.16 | 0.0775 |
| 4.50 (midgap) | 6.15 | 5.91 | 0.382 |
| 5.85 (branch point) | 5.86 | 6.15 | 3.10 |

The error changes sign between the last two rows. Subtracting (5) from the corresponding equation of the wrong attempt explains why:

$$\kappa_w^2-\kappa^2=\frac{a\kappa^2}{P^2}\,\big(2E+E_g+a\kappa^2\big).$$

For $m_v>m_c$ the coefficient $a$ is positive. In the upper half of the gap $2E+E_g\ge0$, so the wrong decay constant is too large and the predicted transmission too small. At the true branch point the bracket equals $-a\kappa_b^2$, so there the wrong decay constant is too small and the predicted transmission too large.

Yours,
Martin